# Why do the Sharvin and Maxwell resistances add, and what is the factor γ?

**Question.** Two thick films of the same semimetal are separated by a thin insulating layer and touch through one circular opening of radius $a$. The Fermi wavevector $k_F$ is small and the mean free path $l$ is long. I am told to use

$$R=R_S+\gamma(l/a)\,\frac{\rho}{2a},\qquad R_S=\frac{h}{2e^2}\,\frac{4}{(k_Fa)^2}=\frac{4\rho l}{3\pi a^2}.$$

For $l\ll a$, $\gamma=1$. For $l\gg a$ I find $9\pi^2/128$ from Wexler's variational solution, and elsewhere 2/3. What is the smallest model in which the two terms add, and where does $\gamma$ come from?

---

**Answer.** Two counter-flowing streams are enough to make the terms add, with $\gamma=1$ for every $l$. The change in $\gamma$ comes from the spreading of the electrons beyond the opening.

## Premises

I take one spherical Fermi surface with spin degeneracy, isotropic elastic scattering, linear response and $k_Fa\gg1$. The insulating layer has zero thickness and reflects specularly.

The number of modes per spin in the opening is its area times the area of the Fermi disc, divided by $(2\pi)^2$:

$$N=\frac{\pi a^2\,\pi k_F^2}{(2\pi)^2}=\frac{(k_Fa)^2}{4}.$$

With unit transmission this gives $R_S=h/(2e^2N)$. The Drude resistivity with $n=k_F^3/3\pi^2$ is

$$\rho=\frac{\hbar k_F}{ne^2l}=\frac{3\pi^2\hbar}{e^2k_F^2\,l},$$

and eliminating $k_F$ gives $R_S=4\rho l/(3\pi a^2)$.

## The smallest model: two streams in a tube

Replace the opening by a tube of area $A=\pi a^2$ and length $L$ between ideal reservoirs at voltages $V$ and 0. Let $u_+(x)$ and $u_-(x)$ be the electrochemical voltages of the forward and backward streams, with the same backscattering length $\lambda$ for all modes. Then

$$I=\frac{u_+-u_-}{R_S},\qquad \frac{du_+}{dx}=\frac{du_-}{dx}=-\frac{u_+-u_-}{\lambda}.$$

The difference $D=u_+-u_-$ is constant, so both voltages fall linearly. The boundary conditions $u_+(0)=V$ and $u_-(L)=0$ give $V-DL/\lambda=D$, hence

$$R=\frac{V}{I}=R_S\left(1+\frac{L}{\lambda}\right).$$

Inside the tube the voltage gradient is $D/\lambda=IR_S/\lambda$. Setting it equal to $\rho I/A$ fixes $\lambda=AR_S/\rho=4l/3$. Therefore

$$R=R_S+\frac{\rho L}{A}.$$

The choice $L=\pi a/2$ turns the second term into $\rho/(2a)$. In this model the sum holds at every $l/a$. The two terms are equal at $l=3\pi a/8$.

## Numbers

For a model semimetal I assume $k_F$ = 0.2 nm⁻¹ and $a$ = 100 nm, so $k_Fa$ = 20 and $N$ = 100. The Sharvin resistance is 129.1 Ω. With two assumed mean free paths the tube gives:

| $l$ (nm) | $l/a$ | $\rho/(2a)$ (Ω) | $R$ of the tube (Ω) |
|---|---|---|---|
| 50 | 0.50 | 304 | 433.2 |
| 2000 | 20 | 7.60 | 136.7 |

## The real opening, diffusive end

For $l\ll a$ the opening is an equipotential disc halfway between the two films. Its current density is $V/(\pi\rho\sqrt{a^2-r^2})$. Integration over the disc gives $I=2aV/\rho$, which is Maxwell's $R=\rho/(2a)$. Thus $\gamma=1$, as in the tube.

## The real opening, ballistic end

For $l\gg a$, start without collisions. Electrons from the left carry the voltage $V/2$, those from the right $-V/2$. At a point on the right, the opening subtends the solid angle $\Omega$, so a fraction $\Omega/4\pi$ of the directions carries the excess $V$. The direction average is therefore raised by $V\Omega/4\pi$.

Collisions feed this average into the electrons returning to the opening. To first order in $a/l$, a returning ray gains

$$\delta=\frac{V}{l}\int ds\,\frac{\Omega}{4\pi}.$$

By mirror antisymmetry the opposite stream loses the same amount, so the driving difference becomes $V-2\delta$. Now average over the opening and over directions with the flux weight $\cos\theta/\pi$. Since $dS\cos\theta/s^2$ is an element of $\Omega$, the average is

$$\langle\delta\rangle=\frac{V}{4\pi^3a^2l}\int_{z>0}\Omega^2\,d^3r.$$

The solid angle obeys Laplace's equation. Its axial value $2\pi(1-z/\sqrt{z^2+a^2})$ fixes the form

$$\Omega=2\pi a\int_0^\infty J_1(ka)J_0(kr)e^{-kz}\,dk.$$

Parseval's theorem for the Hankel transform, followed by the integral over $z$, gives

$$\int_{z>0}\Omega^2\,d^3r=4\pi^3a^3J,\qquad J=\int_0^\infty\frac{J_1(x)^2}{x^2}\,dx=\frac{4}{3\pi}.$$

So $2\langle\delta\rangle/V=2Ja/l=8a/(3\pi l)$, and

$$R=R_S\left(1+\frac{8a}{3\pi l}\right)=R_S+\frac{64}{9\pi^2}\,\frac{\rho}{2a}.$$

Because $\Omega$ falls as $r^{-2}$, attenuation and repeated collisions enter at order $(a/l)^2$, at most times $\ln(l/a)$. They drop out of the limit, which is $\gamma(\infty)=64/(9\pi^2)$ = 0.721.

For the longer mean free path in the table, this first-order formula gives 134.5 Ω. The tube lies 2.1 Ω higher. Its length was fitted to the diffusive spreading, and this length overstates the backscattering in the ballistic limit by a factor $1/\gamma(\infty)$ = 1.39.

## Where the other two values fit

**The value 2/3.** Keep one function in the opening: a difference between the opposite streams that is the same at all points and in all directions. In the ballistic limit this is the starting solution used above, so it gives $64/(9\pi^2)$.

In the diffusive limit it means a uniform current density $j$. The surface potential of one film, relative to its far interior, is then

$$\phi(r)=\rho ja\int_0^\infty J_1(ka)J_0(kr)\,\frac{dk}{k}.$$

Its average over the disc is $2\rho jaJ$. Two films and $I=\pi a^2j$ give $R=4\rho J/(\pi a)$, or $\gamma=8J/\pi=32/(3\pi^2)$ = 1.08, instead of 1. Dividing the whole one-function curve by this number restores $\gamma(0)=1$, but moves the ballistic end to

$$\frac{64/(9\pi^2)}{32/(3\pi^2)}=\frac23.$$

**Wexler's value.** The variational end value $9\pi^2/128$ = 0.694 lies between 2/3 and $64/(9\pi^2)$. It is 3.7 percent below the first-order result. For the longer mean free path in the table, replacing one by the other changes $R$ by 0.20 Ω.

The general formula thus keeps the structure of the two-stream model: a resistance set by the number of modes, plus one set by collisions. In the opening, $\gamma$ carries the geometry of those collisions. It equals 1 in the diffusive limit and $64/(9\pi^2)$ in the ballistic limit under the stated premises.